# First moments of Franck-Condon absorption and emission bands of a defect

## Problem

A point defect has a ground electronic state g and an excited state e. One vibrational mode, with mass-weighted coordinate $Q$, conjugate momentum $P$ and angular frequency $\omega$, is coupled linearly to the transition:

$$H_g=\frac{P^2}{2}+\frac{\omega^2Q^2}{2},\qquad H_e=E_0+\frac{P^2}{2}+\frac{\omega^2(Q-\Delta Q)^2}{2}.$$

The two frequencies are equal, so the zero-point energies cancel and $E_0$ is the zero-phonon energy. The Huang-Rhys factor is $S=\omega\,\Delta Q^2/(2\hbar)$. The electronic transition dipole does not depend on $Q$ (Condon approximation), and the vibration is in equilibrium at temperature $T$ in the initial electronic state.

(a) Show that the first moments of the normalized absorption and emission lineshapes differ by $2S\hbar\omega$ at every temperature.

(b) Find the variance and the third central moment of each lineshape.

(c) Estimate the error made when the moments are taken from raw spectra, or when band peaks are read in place of means.

(d) Let the excited-state frequency be $r\omega$ with $\Delta Q$ unchanged. How does the difference of the first moments now depend on temperature?

(e) Evaluate the results for a deep defect in an AlN film, with the round values $E_0=4.2$ eV, $\hbar\omega=50$ meV and $S=10$.

## Solution

### (a) First moments

Let $|g,m\rangle$ and $|e,n\rangle$ be the vibrational eigenstates, with energies $E_{g,m}$ and $E_{e,n}$. The absorption lineshape is

$$A(E)=\sum_{m,n}p_m\,|\langle e,n|g,m\rangle|^2\,\delta(E-E_{e,n}+E_{g,m}),$$

where $p_m$ are the thermal populations of the ground state. Its area is one, because the states $|e,n\rangle$ are complete and $\sum_m p_m=1$. The first moment is

$$M_{\rm abs}=\sum_m p_m\sum_n\langle g,m|e,n\rangle(E_{e,n}-E_{g,m})\langle e,n|g,m\rangle=\sum_m p_m\langle g,m|H_e-E_{g,m}|g,m\rangle .$$

Since $E_{g,m}|g,m\rangle=H_g|g,m\rangle$, this is the thermal average of the gap operator $U=H_e-H_g$ in the ground state:

$$M_{\rm abs}=\langle U\rangle_g .$$

In emission the populations belong to the excited state and the photon energy is $E_{e,m}-E_{g,n}$. Summing over the complete set $|g,n\rangle$ gives $\langle e,m|E_{e,m}-H_g|e,m\rangle=\langle e,m|U|e,m\rangle$, so that $M_{\rm em}=\langle U\rangle_e$. Both moments are averages of the same operator, taken in different states.

In $U$ the terms $P^2/2$ and $\omega^2Q^2/2$ cancel:

$$U=E_0+\tfrac12\omega^2\Delta Q^2-\omega^2\Delta Q\,Q .$$

From the definition of $S$, $\Delta Q^2=2\hbar S/\omega$, hence $\tfrac12\omega^2\Delta Q^2=S\hbar\omega$.

Each oscillator eigenstate has definite parity about its own minimum. Therefore $\langle Q\rangle_g=0$ and $\langle Q\rangle_e=\Delta Q$, whatever the populations. With $\omega^2\Delta Q^2=2S\hbar\omega$,

$$M_{\rm abs}=E_0+S\hbar\omega,\qquad M_{\rm em}=E_0+S\hbar\omega-2S\hbar\omega=E_0-S\hbar\omega,$$

$$\boxed{M_{\rm abs}-M_{\rm em}=2S\hbar\omega .}$$

Temperature enters through the populations alone, and the mean coordinate does not depend on them. If $E_0$ itself drifts with temperature by the same amount in both bands, the drift cancels when they are measured at the same $T$. A drift caused by other modes that change frequency on excitation cancels only to first order in that change, because the two bands average over different states; part (d) shows this for one mode.

The proof needs a stationary mixture of levels, not a thermal one. It does not cover light emitted while the vibration still swings coherently, so that $\langle Q\rangle$ differs from $\Delta Q$. Just after a sudden vertical excitation, for example, $\langle Q\rangle$ is still zero, and the mean gap is still $M_{\rm abs}$.

### (b) Width and skewness

Put $u=U-M$, where $M$ is the mean of the band considered. Then $u=-\omega^2\Delta Q\,q$, with $q=Q$ in absorption and $q=Q-\Delta Q$ in emission.

For absorption, $(H_e-E_{g,m}-M_{\rm abs})|g,m\rangle=u|g,m\rangle$. The second central moment is the squared norm of this vector, averaged over $m$; the same holds for emission. Hence

$$\sigma^2=\omega^4\Delta Q^2\langle q^2\rangle .$$

Half the energy of an oscillator level is potential, so $\tfrac12\omega^2\langle q^2\rangle=\tfrac12\hbar\omega(\bar n+\tfrac12)$. With $\bar n=1/(e^{\hbar\omega/k_BT}-1)$ one has $\bar n+\tfrac12=\tfrac12\coth(\hbar\omega/2k_BT)$, so

$$\langle q^2\rangle=\frac{\hbar}{2\omega}\coth\frac{\hbar\omega}{2k_BT},\qquad \sigma^2=S(\hbar\omega)^2\coth\frac{\hbar\omega}{2k_BT}.$$

Both bands broaden equally on heating, while their means stay fixed.

For the third central moment of absorption, one factor $H_e-E_{g,m}-M_{\rm abs}=u+(H_g-E_{g,m})$ stands between two factors $u$:

$$\mu_3=\langle u^3\rangle+\langle u(H_g-E_{g,m})u\rangle=\langle u^3\rangle+\tfrac12\langle[u,[H_g,u]]\rangle .$$

The last form follows by expanding the double commutator in an eigenstate, which gives $2\langle uH_gu\rangle-2E_{g,m}\langle u^2\rangle$. Parity makes $\langle u^3\rangle=0$. From $[H_g,Q]=-i\hbar P$ and $[Q,P]=i\hbar$ one finds $[Q,[H_g,Q]]=\hbar^2$. Thus

$$\mu_3^{\rm abs}=\tfrac12\omega^4\Delta Q^2\hbar^2=S(\hbar\omega)^3 .$$

In emission the middle factor is $E_{e,m}-H_g-M_{\rm em}=u-(H_e-E_{e,m})$. The commutator term changes sign, and $\mu_3^{\rm em}=-S(\hbar\omega)^3$. Absorption has its longer tail at high energy, emission at low energy.

### (c) Raw spectra and peaks

**Photon-energy factors.** If the refractive index and local-field factor are taken as constant, the absorption coefficient is proportional to $E\,A(E)$. The emitted photon rate per unit energy is $E^3$ times the emission lineshape. If that rate is recorded per unit wavelength, $|dE/d\lambda|\propto E^2$ raises the power to five, unless this Jacobian is divided out.

Write $E=M+y$ with $\langle y\rangle=0$ and $\langle y^2\rangle=\sigma^2$. To leading order in $\sigma/M$, $E^k\approx M^k(1+ky/M)$, and the weighted mean is

$$\frac{\langle E^{k+1}\rangle}{\langle E^k\rangle}\approx\left\langle(M+y)\left(1+\frac{ky}{M}\right)\right\rangle=M+\frac{k\sigma^2}{M}.$$

Both means move up, emission more than absorption, so the raw difference is too small. Because $\sigma^2$ grows with $T$, the raw difference also acquires a false temperature dependence.

**Peaks.** Suppose Gaussian broadening of standard deviation $b$ merges the phonon lines into a smooth band. The variance becomes $\Sigma^2=\sigma^2+b^2$, and $\mu_3$ is unchanged because the broadening is symmetric. For weak skewness the band is a Gaussian times a cubic correction,

$$e^{-y^2/2\Sigma^2}\left[1+\frac{\mu_3}{6\Sigma^3}\left(\frac{y^3}{\Sigma^3}-\frac{3y}{\Sigma}\right)\right].$$

Near $y=0$ its logarithmic derivative is $-y/\Sigma^2-\mu_3/(2\Sigma^4)$, which vanishes at $y=-\mu_3/(2\Sigma^2)$. The absorption peak lies below its mean and the emission peak above its mean, so

$$E^{\rm peak}_{\rm abs}-E^{\rm peak}_{\rm em}\approx2S\hbar\omega-\frac{S(\hbar\omega)^3}{\sigma^2+b^2}.$$

For $T\to0$ and $b^2\ll\sigma^2$ the correction approaches one phonon energy, provided $b$ is still large enough to merge the lines. This requires large $S$ and $b$ not much below $\hbar\omega$; for $S=10$, already at $b=\hbar\omega/2$ the maximum lies close to a single phonon line and the formula fails. As long as the lines stay merged, the correction shrinks on heating, because $\sigma^2$ grows.

### (d) Unequal frequencies

Replace the excited potential by $\tfrac12r^2\omega^2(Q-\Delta Q)^2$. Now $E_0$ denotes the difference of the potential minima, while $S$ and $\omega$ keep their ground-state definitions. The completeness argument is unchanged, but $Q^2$ no longer cancels in $U$.

In the ground state the term linear in $Q$ averages to zero:

$$M_{\rm abs}=E_0+r^2S\hbar\omega+\tfrac12(r^2-1)\omega^2\langle Q^2\rangle_g .$$

In the excited state, put $Q=q+\Delta Q$ and use $\langle q\rangle_e=0$:

$$M_{\rm em}=E_0-S\hbar\omega+\tfrac12(r^2-1)\omega^2\langle q^2\rangle_e .$$

With $c_g=\coth(\hbar\omega/2k_BT)$ and $c_e=\coth(r\hbar\omega/2k_BT)$, the fluctuations are $\langle Q^2\rangle_g=\hbar c_g/(2\omega)$ and $\langle q^2\rangle_e=\hbar c_e/(2r\omega)$. Subtracting,

$$M_{\rm abs}-M_{\rm em}=\hbar\omega\left[(1+r^2)S+\frac{r^2-1}{4}\left(c_g-\frac{c_e}{r}\right)\right].$$

At $r=1$ this returns $2S\hbar\omega$. At high temperature $c_g\approx2k_BT/\hbar\omega$ and $c_e\approx2k_BT/(r\hbar\omega)$, and the second term becomes $k_BT(r^2-1)^2/(2r^2)$. It is of second order in $r^2-1$, so a small frequency change gives a weak temperature dependence. The constant term changes in first order.

### (e) Numbers for the AlN film

The frequency is $\omega=7.596\times10^{13}$ rad/s, and $\Delta Q=\sqrt{2\hbar S/\omega}=5.27\times10^{-24}$ kg$^{1/2}$ m. The ideal means are

$$M_{\rm abs}=4.2+10(0.050)=4.7\ {\rm eV},\qquad M_{\rm em}=4.2-0.5=3.7\ {\rm eV},$$

and their difference is 1.0 eV. Diagonalizing both oscillators on a grid and summing all lines gives the same three values at 10, 300, 600 and 1200 K, while $\sigma$ grows from 0.158 to 0.325 eV. Equal filling of the lowest six levels, which is not a thermal distribution, also gives 4.7 and 3.7 eV.

**Raw spectra at 300 K.** Here $\sigma=0.183$ eV. The estimate $k\sigma^2/M$ gives $0.183^2/4.7\approx0.007$ eV for absorption and $3(0.183)^2/3.7\approx0.027$ eV for emission. The line sums give 7.1 and 26.7 meV, so the raw difference is $1.0000+0.0071-0.0267=0.9804$ eV. It falls from 0.985 eV at 10 K to 0.967 eV at 600 K, although the coupling is constant. If the emission is recorded per unit wavelength and the Jacobian is not divided out, the emission shift at 300 K rises to 44 meV.

**Peaks at 300 K.** With $b=40$ meV and the photon-energy factors removed, the peaks lie at 4.682 and 3.718 eV. Their separation is 0.964 eV, as the skewness formula predicts to within 1 meV. Dividing it by $2\hbar\omega=0.1$ eV would give $S\approx9.6$ instead of 10.

**A softer excited mode.** For $r=0.9$ at fixed $\Delta Q$, the leading term is $(1+0.81)(10)(0.050)=0.905$ eV. The full difference rises from 0.9053 eV at 10 K to 0.9062 eV at 600 K. A difference that hardly changes with temperature is therefore no proof of equal frequencies.

**Anharmonicity.** Give both states the same Morse curve, $V(x)=\hbar\omega(1-e^{-ax})^2/(2a^2)$, with $x=q\sqrt{\omega/\hbar}$, $a=0.05$ and a depth of 10 eV. The excited minimum is displaced towards the soft side. At 10 K the means rise to 4.827 and 3.799 eV, but their difference rises by only 28 meV, to 1.028 eV.

The vertical energies explain the near-cancellation. With $d=\sqrt{2S}$, absorption involves $+V(-d)$ and emission $-V(d)$, so the difference contains $V(-d)+V(d)$. In the expansion

$$\frac{V}{\hbar\omega}=\frac{x^2}{2}-\frac{ax^3}{2}+\frac{7a^2x^4}{24}+\dots$$

the cubic parts cancel in this sum. The quartic parts add to $7a^2d^4/12=0.58$ phonon energies, or 29 meV. Zero-point motion adds two smaller terms that nearly cancel: the shift of the mean coordinate gives about $-5.6$ meV and the spread about $+4.4$ meV, which brings the total to 28 meV.

**The real case.** AlN has a gap of roughly 6 eV, and deep defects in it can give broad ultraviolet bands. The parameters are rough values in that regime and describe no identified centre. In the model, the absorption weight at or above 6.0 eV is $4\times10^{-7}$ at 600 K, with the gap held fixed. This does not exclude photoionization of the defect at lower photon energy, which the model leaves out. If absorption ends in a band continuum and not in one localized state, its first moment is not $E_0+S\hbar\omega$ and the result of part (a) does not apply to it. Real defects couple to many modes, whose frequencies generally change on excitation. Of the single effects sized here, up to 600 K, the 10% softening moves the difference most, by about $-95$ meV; at 1200 K emission recorded per unit wavelength without the Jacobian would lower it by more, about 115 meV. Removing the photon-energy factors and using means eliminates the errors of part (c) when instrumental broadening is negligible, but does not by itself establish the equal-frequency model. The remaining values are in the numerical output.

## Numbers as computed

```
Inputs: E_ZPL = 4.20 eV, phonon = 50 meV, S = 10
Angular frequency = 7.5963e+13 rad/s
Displacement dQ = 5.2693e-24 kg^0.5 m = 1.293 amu^0.5 angstrom
Relaxation energy omega^2 dQ^2/2 = 0.5000 eV
Predicted difference 2 S hw = 1.0000 eV
Zero-phonon weight from lowest level = 4.540e-05
Largest error of a mean, all S and T tested = 6.2e-15 eV
Equal filling of 6 levels: means 4.7000, 3.7000 eV
Line sums: T (K), mean abs, mean em, difference, sigma (eV)
      10 4.70000 3.70000 1.00000 0.1581
     300 4.70000 3.70000 1.00000 0.1829
     600 4.70000 3.70000 1.00000 0.2359
    1200 4.70000 3.70000 1.00000 0.3247
Shift of mean by weight E^k (meV): T (K), abs k=1, em k=3, em k=5
      10 5.32 19.93 32.66
     300 7.12 26.72 43.89
     600 11.85 44.51 73.19
Difference of means, raw k=1 and k=3 spectra (eV), 10/300/600 K:
  0.9854 0.9804 0.9673
Peaks, broadening 40 meV: T (K), abs, em, separation, estimate (eV)
      10 4.6763 3.7237 0.9526 0.9530
     300 4.6818 3.7182 0.9636 0.9643
     600 4.6889 3.7111 0.9778 0.9782
Excited/ground frequency 0.90: T (K), mean abs, mean em, difference (eV)
      10 4.60263 3.69736 0.90526
     300 4.60182 3.69624 0.90558
     600 4.59971 3.69356 0.90615
Morse depth = 10.0 eV, range parameter = 0.05 per unit x
Morse curves: T (K), mean abs, mean em, difference (eV)
      10 4.82711 3.79902 1.02810
     300 4.82685 3.79919 1.02766
     600 4.82614 3.79964 1.02650
Largest grid shift of Morse means (step 0.15 to 0.12) = 5.3e-15 eV
Absorption weight at or above rough AlN gap of 6.0 eV:
      10 K: 1.7e-10
     300 K: 2.8e-09
     600 K: 3.8e-07
```
